# Dislocation spacing and character at a square interface with misfit and twist, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the O-lattice to the dislocation spacing

### Two cases that can be seen through

Lay a row of film atoms with period $(1+f)b$ on a row of substrate atoms with period $b$, and let the first atoms coincide. Take $f>0$. The film atom number $n$ stands at $n(1+f)b$, so it has run ahead of substrate atom number $n$ by $nfb$. When this lead has grown to one period, $nf=1$, the film atom stands on substrate atom number $n+1$. The rows are again in register, at the distance

$$x=n(1+f)b=\frac{(1+f)b}{f}\simeq\frac{b}{f}.$$

Over this distance the substrate has one atom more than the film. If the rows belong to two crystals, one substrate plane ends at the interface without a partner. That is an edge dislocation: its Burgers vector, of length $b$, points along the row, while its line runs across the row.

Now give both nets the same period and turn the film by a small angle $\theta$. Follow a film row that starts along $x$. At the distance $x$ it has moved sideways, along $y$, by about $\theta x$. At $x\simeq b/\theta$ the sideways displacement is one period $b$, and the nets are again in register. This time the slip between two regions of good register is along $y$. The boundary between them, crossed on the way along $x$, also runs along $y$. The Burgers vector is parallel to the line, and the dislocation is a screw.

Misfit alone thus gives edge lines at spacing $b/f$, and twist alone gives screw lines at spacing $b/\theta$. With both present one might expect two separate sets of lines. What follows shows that the lines can instead be mixed, each carrying a share of misfit and a share of twist.

### Setting and theorem

The interface is a plane, and a vector $(x,y)$ in it is written as the complex number $x+iy$. Multiplication by $i$ is then a quarter turn anticlockwise, and multiplication by $e^{i\theta}$ is a rotation by $\theta$. The scalar product of two vectors $p$ and $q$ is $\mathrm{Re}(p\,q^*)$, where the star denotes complex conjugation.

The assumptions are these.

1. The substrate net has sites $mb$, where $m=m_1+im_2$ with integers $m_1,m_2$. The film net has sites $Anb$, where $n=n_1+in_2$ is of the same kind and
$$A=(1+f)e^{i\theta}.$$
Here $f$ is the misfit relative to the substrate and $\theta$ is the twist in radians. Both are small, and they are not both zero.
2. The interface is flat. Away from it each crystal has its own unstrained lattice.
3. The Burgers vectors are the shortest in-plane translations. In the substrate lattice they are $b$ and $ib$.
4. The dislocation lines lie midway between neighbouring regions of good register, in the sense made precise in Lemma 2.

The last two assumptions select a network. Geometry fixes the total Burgers content that an interface must have, but many sets of lines can supply the same content. Which set forms depends on energy and on history, and neither enters here.

**Theorem.** Under these assumptions the interface contains two mutually perpendicular arrays of parallel dislocations. Both have the spacing

$$D=\frac{b(1+f)}{\sqrt{f^2+4(1+f)\sin^2(\theta/2)}},$$

which to leading order in $f$ and $\theta$ is

$$D\simeq\frac{b}{\sqrt{f^2+\theta^2}}.$$

If the Burgers vector is expressed in the median lattice, halfway between the two crystals, the signed ratio of its screw part to its edge part is, for $f\neq0$,

$$\frac{b_s}{b_e}=\frac{(2+f)\tan(\theta/2)}{f}\simeq\frac{\theta}{f}.$$

The choice of lattice in the last statement matters. Expressed in the substrate lattice, the ratio reduces to $\theta/f$ under the further condition $\theta^2/2\ll|f|$. The second half deals with this. The present half proves the statements about the lines and their spacing.

### Lemma 1: the O-lattice equation

A point of the plane has a position within a unit cell of each net. Points where the two positions agree are called O-points. They generalize coincidence sites, since no atom need be present there.

**Lemma 1.** A point $x$ is an O-point if and only if

$$x-A^{-1}x=b_L,$$

where $b_L=kb$ is a translation of the substrate net, with $k=k_1+ik_2$ and integers $k_1,k_2$.

*Proof.* In the substrate, write $x=mb+d$, where $mb$ is a site and $d$ is the position relative to it. The film is the image under $A$ of a net with sites $nb$. The same point therefore reads $x=A(nb+d')$, where $d'$ is the position within the film cell, measured before the map is applied. At an O-point we can choose the sites so that $d'=d$. Applying $A^{-1}$ to the second expression gives $A^{-1}x=nb+d$. Subtracting this from the first expression removes $d$:

$$x-A^{-1}x=(m-n)b.$$

The right side is a substrate translation with $k=m-n$.

Conversely, let $x-A^{-1}x=kb$. Write $x=mb+d$. Then $A^{-1}x=x-kb=(m-k)b+d$, so that $x=A[(m-k)b+d]$. The point has the position $d$ in both nets. $\square$

In complex notation the left side is a multiplication, $x-A^{-1}x=Tx$, with

$$T=1-\frac{e^{-i\theta}}{1+f}.$$

The number $T$ vanishes only if $e^{-i\theta}=1+f$. For small $f$ and $\theta$ this requires $f=\theta=0$, which has been excluded. We may therefore divide by $T$, and the O-points are

$$x=\frac{kb}{T}.$$

They form a square lattice, obtained from the substrate net by the magnification $1/|T|$ and a rotation. Since $|T|$ is small, the O-points are far apart on the atomic scale.

**Remark on a rigid shift.** We have let the two nets coincide at the origin. If the film is displaced by a vector $t$, its sites are $Anb+t$, and $A^{-1}x$ is replaced by $A^{-1}(x-t)$. The O-lattice equation becomes $Tx+A^{-1}t=kb$, with solutions $x=(kb-A^{-1}t)/T$. The whole pattern moves by $-A^{-1}t/T$, a large distance for a small $t$, but its spacing and its orientation do not change.

### Lemma 2: where the dislocations lie

An O-point is not yet a dislocation. It is the centre of a region in which the nets fit well. The lines lie between such regions, and to find them we pair every film atom with its nearest substrate site.

**Lemma 2.** Let a film atom at $x=Anb$ have the nearest substrate site $mb$, and let $k=m-n$ be its pairing shift. Then $k_1$ and $k_2$ are the integers nearest to the real and imaginary parts of $Tx/b$. The pairing changes across the straight lines

$$\mathrm{Re}\frac{Tx}{b}=k_1+\frac12,\qquad \mathrm{Im}\frac{Tx}{b}=k_2+\frac12.$$

Crossing a line of the first family changes the shift by one unit, which corresponds to a Burgers vector $b$. Crossing a line of the second family corresponds to a Burgers vector $ib$.

*Proof.* The displacement of the film atom from its partner is $u=x-mb$. Since $A^{-1}x=nb$, we can add and subtract $nb$:

$$u=x-nb-(m-n)b=x-A^{-1}x-kb=Tx-kb.$$

In a square net the nearest site is the one for which both components of $u$ lie between $-b/2$ and $b/2$. Division by $b$ shows that $k_1$ and $k_2$ are the nearest integers to the two parts of $Tx/b$. The nearest integer changes where the part in question passes through a half-integer, and this gives the two families of lines.

For the Burgers vector, take a film atom in one region and another in the neighbouring region, reached by crossing one line of the first family towards larger $k_1$. Let the two film atoms be separated by the lattice step $\Delta n$, and their partners by $\Delta m$. From $k=m-n$ we have

$$\Delta m-\Delta n=\Delta k=1.$$

A circuit that goes out through the substrate and returns through the film crosses the interface between paired atoms, both times in good crystal. The steps out and the steps back fail to cancel by one translation, $b\,\Delta k=b$. This failure is the Burgers vector of what the circuit encloses. For the second family $\Delta k=i$, and the Burgers vector is $ib$. $\square$

The pairing shift is constant in a square cell around each O-point. At the centre $u=0$, and at the middle of a side $|u|=b/2$. If the atoms relax, they can reduce $u$ inside each cell and gather the remaining mismatch near the walls. This is the content of assumption 4. The lemma fixes the positions and Burgers vectors of the walls, but not the width over which the mismatch is spread.

### Lemma 3: directions and exact spacing

**Lemma 3.** The two families of lines are perpendicular, and in each family neighbouring lines are separated by $D=b/|T|$.

*Proof.* Let $x_1=b/T$ be the O-point that belongs to the translation $b$. Since $x_1\neq0$, the numbers $x_1$ and $ix_1$ are perpendicular vectors of equal length, and any point can be written as

$$x=(p+iq)x_1,\qquad p,q\ \text{real}.$$

Multiplication by $T/b$ gives $Tx/b=p+iq$. The first family is therefore $p=k_1+\frac12$ with $q$ free. Its lines run along $ix_1$, and $p$ grows by one from each line to the next. The step from line to line is $x_1$. Because $x_1$ is perpendicular to the lines, its length is their true separation, $D=|x_1|=b/|T|$. The second family is $q=k_2+\frac12$ with $p$ free. Its lines run along $x_1$, and they are separated by $|ix_1|=D$. $\square$

It remains to evaluate $|T|$. Over a common denominator,

$$T=\frac{(1+f)-\cos\theta+i\sin\theta}{1+f}.$$

The squared modulus of the numerator is

$$[(1+f)-\cos\theta]^2+\sin^2\theta=(1+f)^2-2(1+f)\cos\theta+1,$$

where $\cos^2\theta+\sin^2\theta=1$ was used. Now write $\cos\theta=1-2\sin^2(\theta/2)$. The terms without the sine are $(1+f)^2-2(1+f)+1=[(1+f)-1]^2=f^2$, so

$$(1+f)^2|T|^2=f^2+4(1+f)\sin^2(\theta/2).$$

Taking the root and inserting it into $D=b/|T|$ gives the exact spacing of the theorem.

### The small-angle law and its error

Let $\rho=\sqrt{f^2+\theta^2}$. The expansion $4\sin^2(\theta/2)=\theta^2-\theta^4/12+\dots$ gives

$$f^2+4(1+f)\sin^2(\theta/2)=\rho^2+f\theta^2+O(\theta^4)
=\rho^2\left[1+\frac{f\theta^2}{\rho^2}+O(\rho^2)\right].$$

The last error term is of the stated size because $\theta^4/\rho^2\le\rho^2$. With $(1+z)^{-1/2}=1-z/2+O(z^2)$ the spacing becomes

$$D=\frac{b}{\rho}(1+f)\left[1-\frac{f\theta^2}{2\rho^2}+O(\rho^2)\right]
=\frac{b}{\rho}\left[1+f-\frac{f\theta^2}{2\rho^2}+O(\rho^2)\right].$$

The two first-order terms have the common denominator $2\rho^2$, and $2\rho^2-\theta^2=2f^2+\theta^2$. Hence

$$D=\frac{b}{\sqrt{f^2+\theta^2}}\left[1+f\,\frac{2f^2+\theta^2}{2(f^2+\theta^2)}+O(\rho^2)\right].$$

This proves the leading-order spacing. The fraction that multiplies $f$ lies between $1/2$, reached for pure twist, and $1$, reached for pure misfit. To first order, then, the relative error of the small-angle law is between half the misfit and the whole misfit. It has no term linear in $\theta$. Very close to pure twist, where $|f|$ is not large compared with $\theta^2$, the second-order terms must be kept as well.

The law adds the densities of misfit and twist lines in quadrature. The reason is visible in $T\simeq f+i\theta$: a step along $x$ builds up the mismatch $f$ along $x$ and the mismatch $\theta$ along $y$, and these are perpendicular. With misfit and twist both present, the leading-order spacing is thus smaller than either $b/|f|$ or $b/|\theta|$. If one of the two quantities is much smaller than the other, it changes this leading-order spacing only by a relative amount of half the square of their ratio. For $|f|<\theta^2$ this effect is smaller than the first-order correction $f/2$: at $f=0.0010$ and a twist of $3$ degrees the exact spacing is larger than that of the pure twist by a relative $3\times10^{-4}$, not smaller. In either case a spacing measurement alone is a poor way to find the smaller quantity.

### Worked example: the spacing

Consider an InP film bonded to a GaAs (001) wafer, with the lattice parameters set to $0.587$ nm and $0.565$ nm and the twist set to $2.0$ degrees. The shortest in-plane translation of a (001) layer in these crystals is half a face diagonal of the cubic cell, so

$$b=\frac{0.565\ \text{nm}}{\sqrt2}=0.3995\ \text{nm},\qquad
f=\frac{0.587}{0.565}-1=0.03894,$$

and $\theta=2.0\,\pi/180=0.03491$. These give $\sqrt{f^2+\theta^2}=0.05229$ and

$$D\simeq\frac{0.3995\ \text{nm}}{0.05229}=7.640\ \text{nm}.$$

The exact expression gives $7.870$ nm, which is $3.01\,\%$ more than the small-angle value. The first-order term predicts

$$0.03894\;\frac{2(0.03894)^2+(0.03491)^2}{2(0.05229)^2}=0.0303,$$

or $3.03\,\%$. The digits serve to compare the formulas. The misfit comes from a small difference between two rounded lattice parameters, so for the real pair of materials the result is a spacing of about 8 nm.

## Second half: Burgers character and the limits of the result

### Symbols and results carried over

Plane vectors are complex numbers. The substrate net has period $b$, and the film net is its image under $A=(1+f)e^{i\theta}$, with misfit $f$ and twist $\theta$. The O-lattice equation is $Tx=b_L$, where $b_L$ is a substrate translation and

$$T=1-A^{-1}=\frac{1+f-\cos\theta+i\sin\theta}{1+f}.$$

The dislocations with Burgers vector $b$ run along $ix_1$ and are crossed along $x_1=b/T$. Those with Burgers vector $ib$ run along $x_1$ and are crossed along $ix_1$. Both arrays have the spacing $D=b/|T|\simeq b/\sqrt{f^2+\theta^2}$.

### Lemma 4: character in the substrate lattice

Write $T=|T|e^{i\varphi}$. The unit vector across the lines of the first array is then

$$\nu=\frac{x_1}{|x_1|}=e^{-i\varphi},$$

because division by $T$ reverses its phase. Let the line direction be $\xi=i\nu$. The edge part of the Burgers vector is its component along $\nu$, and the screw part is its component along $\xi$.

**Lemma 4.** With the Burgers vector expressed in the substrate lattice, both arrays have $b_e=b\cos\varphi$ and $b_s=b\sin\varphi$. If $f+1-\cos\theta\neq0$,

$$\left(\frac{b_s}{b_e}\right)_{\rm sub}=\tan\varphi=\frac{\sin\theta}{f+1-\cos\theta}.$$

*Proof.* For the first array the scalar products are

$$b_e=\mathrm{Re}(b\,\nu^*)=\mathrm{Re}(b\,e^{i\varphi})=b\cos\varphi,$$

$$b_s=\mathrm{Re}(b\,\xi^*)=\mathrm{Re}(-i\,b\,e^{i\varphi})=b\sin\varphi.$$

The second line uses $\xi^*=(i\nu)^*=-i\nu^*$. For the second array the Burgers vector is $ib$, the crossing direction is $i\nu$, and the line direction is $i\xi$. All three are turned by the same quarter turn, which leaves scalar products unchanged. Finally, $\tan\varphi=\mathrm{Im}\,T/\mathrm{Re}\,T$, in which the common factor $1/(1+f)$ cancels. $\square$

If the line direction and the Burgers vector are both reversed, $\nu=-i\xi$ is reversed too, and neither $b_e$ nor $b_s$ changes. The sign of the ratio is therefore a property of the interface, once the convention $\xi=i\nu$ has been made.

For small $\theta$ the denominator is $f+\theta^2/2+O(\theta^4)$. The term $\theta^2/2$ is of second order, but it stands beside $f$, and $f$ may be just as small. The ratio reduces to $\theta/f$ if

$$\frac{\theta^2}{2}\ll|f|.$$

Smallness of $f$ and $\theta$ by themselves does not ensure this. For $f=0$ the formula gives $\sin\theta/(1-\cos\theta)=\cot(\theta/2)$, which is finite, although a pure twist was expected to give pure screws. The origin of this edge part lies in the reference lattice.

We have found two perpendicular dislocation arrays, their common spacing, and their character in the substrate lattice, where the screw-to-edge ratio reduces to $\theta/f$ only if $\theta^2/2\ll|f|$. It remains to find the character in the median lattice, which completes the proof of the theorem, and to examine the example and the limits of the result.

Numbers in the example were calculated in double precision.
